**Sawtooth field with dipole correction: energy, forces and onset of charge transfer in a model slab**

The program solves a Hartree model of an insulating layered slab in a periodic cell of length L and area A, with vacuum field E0, dipole m per surface cell and C = e/ε0. The electron sawtooth has slope E0 − C m/(AL), and the energy contains C m²/(2AL) − E0 m. The program asserts that the supercell potential and electrostatic energy agree with direct integration of the isolated-slab Poisson equation, and that the corrected dipole does not depend on L. It also asserts that forces and dipole agree with finite differences of the free energy, both before and after charge transfer begins. At 0.03 V/Å the uncorrected dipole is 88% too large in the 137.2 Å cell. For 40 layers the gap extrapolates to zero at an internal drop of 3.41 eV, which is 1.39 times the zero-field gap, and the transferred charge extrapolates to zero within 1% of the same field. Chains of up to 2560 layers in a linear potential show the critical drop approaching the bulk gap, with an excess that the program compares with an Airy-function law.

## Numerical check

```python
"""Insulating slab in a supercell with a sawtooth field and dipole correction.

Result under test: with vacuum field E0, dipole m, cell length L, area A and
C = e/eps0, the electron sawtooth is (E0 - C m/(A L)) z, the energy terms are
C m^2/(2 A L) - E0 m, and the force term on site charge q is
q (E0 - C m/(A L)).  Charge moves between the faces when the gap nearly closes;
in this symmetric chain without surface states, that needs an internal drop
larger than the zero-field gap, by an excess that vanishes for thick slabs.
Model: one orbital per atomic layer, alternating spacings, Hartree mean field,
Gaussian charge sheets.  Units: eV, angstrom, V/angstrom, charge in e.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, xlogy

C = constants.e / constants.epsilon_0 * 1e10   # V angstrom
AREA = 40.0
D_SHORT, D_LONG = 2.2, 2.8
T_REF, DECAY = 2.2, 0.75
SIGMA = 0.6       # width of each Gaussian charge sheet
KT = 0.001        # numerical smearing
VACUUM = 40.0


def layers(count):
    gaps = np.where(np.arange(count - 1) % 2 == 0, D_SHORT, D_LONG)
    z = np.concatenate(([0.0], np.cumsum(gaps)))
    return z - 0.5 * z[-1]


def hopping(z):
    return T_REF * np.exp(-(np.diff(z) - D_SHORT) / DECAY)


def wave_numbers(L):
    return 2 * np.pi / L * np.arange(1, int(9 / SIGMA * L / (2 * np.pi)) + 2)


def solve(z, E0, L=None, corrected=True):
    """Self-consistent slab; Newton iteration on the site potential energy."""
    count = len(z)
    half = count // 2
    if L is None:
        L = z[-1] - z[0] + VACUUM
    hop = hopping(z)
    H0 = -np.diag(hop, 1) - np.diag(hop, -1)
    G = wave_numbers(L)
    weight = 2 * C / (AREA * L) * np.exp(-(G * SIGMA)**2) / G**2
    co, si = np.cos(np.outer(z, G)), np.sin(np.outer(z, G))
    K = (co * weight) @ co.T + (si * weight) @ si.T
    M = K.copy()
    if corrected:
        M += C / (AREA * L) * np.outer(z, z)

    def state(v):
        e, psi = np.linalg.eigh(H0 + np.diag(v))
        mu = 0.5 * (e[half - 1] + e[half])
        f = expit((mu - e) / KT)
        n = 2 * psi**2 @ f
        residual = E0 * z - M @ (1 - n) - v
        return e, psi, f, n, residual, np.linalg.norm(residual)

    v = np.zeros(count)
    now = state(v)
    for _ in range(400):
        e, psi, f, n, residual, norm = now
        if norm < 1e-10:
            break
        slope = -f * (1 - f) / KT
        de = e[:, None] - e[None, :]
        close = np.abs(de) < 1e-7
        ratio = (f[:, None] - f[None, :]) / np.where(close, 1.0, de)
        W = 2 * np.where(close, slope[:, None], ratio)
        pairs = (psi[:, :, None] * psi[:, None, :]).reshape(count, -1)
        chi = (pairs * W.ravel()) @ pairs.T
        # the Fermi level follows the middle of the two frontier levels
        dmu = 0.5 * (psi[:, half - 1]**2 + psi[:, half]**2)
        chi += np.outer(-2 * psi**2 @ slope, dmu)
        step = np.linalg.solve(np.eye(count) - M @ chi, residual)
        scale, accepted = 1.0, False
        for _ in range(50):
            trial = state(v + scale * step)
            if trial[5] < norm * (1 - 1e-4 * scale):
                v, now, accepted = v + scale * step, trial, True
                break
            scale *= 0.5
        if not accepted:
            break
    e, psi, f, n, residual, norm = now
    assert norm < 1e-7, "self-consistency not reached"
    q = 1 - n
    assert abs(q.sum()) < 1e-8
    m = q @ z
    P = 2 * (psi * f) @ psi.T
    periodic = 0.5 * q @ K @ q
    dipole_term = C * m**2 / (2 * AREA * L)
    free = (np.sum(P * H0) + periodic + dipole_term - E0 * m
            + 2 * KT * np.sum(xlogy(f, f) + xlogy(1 - f, 1 - f)))
    pull = 2 * np.diag(P, 1) * hop / DECAY
    bond = np.zeros(count)
    bond[:-1] += pull
    bond[1:] -= pull
    grad = co @ (weight * G * (q @ si)) - si @ (weight * G * (q @ co))
    saw = q * (E0 - C * m / (AREA * L))
    return dict(L=L, q=q, m=m, v=v, gap=e[half] - e[half - 1],
                drop=v.max() - v.min(), moved=2 * f[half], free=free,
                periodic=periodic, dipole_term=dipole_term, bond=bond,
                hartree=-q * grad, saw=saw, force=bond - q * grad + saw)


def closing(gap_of, start, growth):
    """Field where the gap extrapolates to zero from 0.10 and 0.05 eV.

    The gap at the starting field must exceed 0.10 eV.
    """
    assert gap_of(start) > 0.10
    high = start
    while gap_of(high) > 0.05:
        high *= growth
    first = brentq(lambda x: gap_of(x) - 0.10, start, high, xtol=1e-9)
    second = brentq(lambda x: gap_of(x) - 0.05, start, high, xtol=1e-9)
    return 2 * second - first, first, second


def supercell_potential(x, z, q, L):
    """Periodic electrostatic potential of the charge sheets at points x."""
    G = wave_numbers(L)
    w = 2 * C / (AREA * L) * np.exp(-0.5 * (G * SIGMA)**2) / G**2
    phase = np.outer(x, G)
    return (np.cos(phase) @ (w * (q @ np.cos(np.outer(z, G))))
            + np.sin(phase) @ (w * (q @ np.sin(np.outer(z, G)))))


def edge_field(x, phi):
    return -(phi[20] - phi[0]) / (x[20] - x[0])


# ---- zero field and the working field
z = layers(40)
length = z[-1] - z[0]
zero = solve(z, 0.0)
gap0 = zero["gap"]
t1, t2 = hopping(z)[:2]
bulk_gap = 2 * (t1 - t2)
assert np.max(np.abs(zero["q"])) < 1e-10
E_WORK = 0.03
work = solve(z, E_WORK)
L = work["L"]

# ---- open-boundary Poisson equation by direct integration
x = np.linspace(-L / 2, L / 2, 8001)
rho = np.exp(-0.5 * ((x[:, None] - z) / SIGMA)**2) @ work["q"]
rho /= AREA * SIGMA * np.sqrt(2 * np.pi)
self_field = C * cumulative_trapezoid(rho, x, initial=0)
phi_self = -cumulative_trapezoid(self_field, x, initial=0)
phi_open = phi_self - E_WORK * x
phi_cell = (supercell_potential(x, z, work["q"], L)
            + (C * work["m"] / (AREA * L) - E_WORK) * x)
difference = phi_cell - phi_open
poisson_error = np.ptp(difference)
assert poisson_error < 1e-3
step_open = phi_self[-1] - phi_self[0]
assert abs(step_open - C * work["m"] / AREA) < 1e-3
energy_open = 0.5 * AREA * trapezoid(rho * phi_self, x)
energy_cell = work["periodic"] + work["dipole_term"]
assert abs(energy_open - energy_cell) < 1e-3 * abs(energy_cell) + 1e-5
field_corrected = edge_field(x, phi_cell)
assert abs(field_corrected - E_WORK) < 1e-6

# ---- cell-length dependence with and without the correction
L_long = L + 80.0
work_long = solve(z, E_WORK, L_long)
assert abs(work_long["m"] - work["m"]) < 1e-7
bare = solve(z, E_WORK, L, corrected=False)
bare_long = solve(z, E_WORK, L_long, corrected=False)
phi_bare = supercell_potential(x, z, bare["q"], L) - E_WORK * x
field_bare = edge_field(x, phi_bare)
assert abs(field_bare - E_WORK - C * bare["m"] / (AREA * L)) < 1e-6
assert abs(solve(z, field_bare)["m"] - bare["m"]) < 1e-4
assert abs(bare["m"] - work["m"]) > abs(bare_long["m"] - work["m"]) > 0.01

# ---- onset of charge transfer
E_on, Ea, Eb = closing(lambda E: solve(z, E)["gap"], gap0 / length, 1.1)
drop_on = 2 * solve(z, Eb)["drop"] - solve(z, Ea)["drop"]
E_equal = brentq(lambda E: solve(z, E)["drop"] - gap0, 0.2 * E_on, E_on)
equal = solve(z, E_equal)
assert equal["gap"] > 0.2 and equal["moved"] < 1e-12
assert drop_on > gap0
factors = [0.8, 0.9, 1.05, 1.1, 1.2]
scan = [solve(z, s * E_on) for s in factors]
for r in scan + [work, equal]:
    assert r["gap"] >= gap0 - r["drop"] - 1e-9
assert scan[1]["moved"] < 1e-12 and scan[2]["moved"] > 1e-4
q1, q2 = scan[2]["moved"], scan[3]["moved"]
E_charge = E_on * (1.05 - 0.05 * q1 / (q2 - q1))
assert abs(E_charge / E_on - 1) < 0.03


def middle_field(r):
    return (r["v"][26] - r["v"][14]) / (z[26] - z[14])


mid = [middle_field(r) for r in scan]
rate_before = (mid[1] - mid[0]) / (0.1 * E_on)
rate_after = (mid[4] - mid[3]) / (0.1 * E_on)
drop_before = (scan[1]["drop"] - scan[0]["drop"]) / (0.1 * E_on)
drop_after = (scan[4]["drop"] - scan[3]["drop"]) / (0.1 * E_on)
assert abs(rate_after) < 0.35 * rate_before
assert drop_after < 0.5 * drop_before
charge_rate = (scan[4]["moved"] - scan[3]["moved"]) / (0.1 * E_on)
gauss_rate = AREA / C * (1 - rate_after / rate_before)
assert abs(charge_rate / gauss_rate - 1) < 0.10

# ---- forces and dipole from energy differences, before and after onset
force_error = 0.0
for E, r in ((E_WORK, work), (1.1 * E_on, scan[3])):
    for atom in (0, 1, 17):
        h = 1e-3
        up, down = z.copy(), z.copy()
        up[atom] += h
        down[atom] -= h
        slope = (solve(up, E, L)["free"] - solve(down, E, L)["free"]) / (2*h)
        force_error = max(force_error, abs(r["force"][atom] + slope))
    assert abs(r["force"].sum()) < 1e-6
    dE = 1e-4
    m_energy = -(solve(z, E + dE)["free"] - solve(z, E - dE)["free"]) / (2*dE)
    assert abs(m_energy - r["m"]) < 1e-3 * abs(r["m"])
assert force_error < 2e-5
assert abs(work["saw"][0]) > 10 * force_error

# ---- thicker slabs: self-consistent, then a plain linear potential
z80 = layers(80)
len80 = z80[-1] - z80[0]
E80, a80, b80 = closing(lambda E: solve(z80, E)["gap"], gap0 / len80, 1.1)
drop80 = 2 * solve(z80, b80)["drop"] - solve(z80, a80)["drop"]
assert gap0 < drop80 < drop_on
curvature = t1 * t2 * (D_SHORT + D_LONG)**2 / (2 * (t1 - t2))
airy = -ai_zeros(1)[0][0]
ramp = []
for count in (40, 160, 640, 2560):
    zz = layers(count)
    off = -hopping(zz)

    def ramp_gap(F):
        pair = eigvalsh_tridiagonal(F * zz, off, select="i",
                                    select_range=(count//2 - 1, count//2))
        return pair[1] - pair[0]

    span = zz[-1] - zz[0]
    # at a drop of 0.8 bulk gaps at least 0.2 bulk gaps remain open
    F_on = closing(ramp_gap, 0.8 * bulk_gap / span, 1.01)[0]
    predicted = bulk_gap + 2 * airy * (curvature * F_on**2)**(1 / 3)
    ramp.append((count, span, F_on * span, predicted))
excess = [r[2] - bulk_gap for r in ramp]
assert abs(excess[3] / (ramp[3][3] - bulk_gap) - 1) < 0.10
power = np.log(excess[3] / excess[2]) / np.log(ramp[3][1] / ramp[2][1])
assert abs(power + 2 / 3) < 0.05

# ---- output
print(f"C = e/eps0: {C:.3f} V A; area {AREA:.1f} A^2")
print(f"spacings {D_SHORT}, {D_LONG} A; hoppings {t1:.4f}, {t2:.4f} eV")
print(f"hopping decay {DECAY} A; sheet width {SIGMA} A; kT {KT} eV")
print(f"40 layers: thickness {length:.1f} A, cell {L:.1f} A")
print(f"bulk gap {bulk_gap:.4f} eV; slab gap at zero field {gap0:.4f} eV")
print(f"-- working vacuum field {E_WORK} V/A")
print(f"dipole, corrected, L={L:.1f} A: {work['m']:.5f} e A")
print(f"dipole, corrected, L={L_long:.1f} A: {work_long['m']:.5f} e A")
print(f"dipole, uncorrected, L={L:.1f} A: {bare['m']:.5f} e A")
print(f"dipole, uncorrected, L={L_long:.1f} A: {bare_long['m']:.5f} e A")
print(f"vacuum field, corrected: {field_corrected:.5f} V/A")
print(f"vacuum field, uncorrected: {field_bare:.5f} V/A")
print(f"potential step C m/A: {C * work['m'] / AREA:.4f} V")
print(f"step by direct integration: {step_open:.4f} V")
print(f"sawtooth slope: {E_WORK - C*work['m']/(AREA*L):.5f} eV/A")
print(f"largest potential mismatch: {poisson_error:.1e} V")
print(f"periodic Hartree energy: {work['periodic']:.5f} eV")
print(f"dipole self term: {work['dipole_term']:.5f} eV")
print(f"field term -E0 m: {-E_WORK * work['m']:.5f} eV")
print(f"open-boundary Hartree energy: {energy_open:.5f} eV")
print(f"internal drop {work['drop']:.4f} eV; gap {work['gap']:.4f} eV")
print("-- force on the atom at the lowest z")
print(f"site charge: {work['q'][0]:.6f} e")
print(f"bond-force change: {work['bond'][0]-zero['bond'][0]:.6f} eV/A")
print(f"periodic Hartree force: {work['hartree'][0]:.6f} eV/A")
print(f"sawtooth force: {work['saw'][0]:.6f} eV/A")
print(f"total change: {work['force'][0]-zero['force'][0]:.6f} eV/A")
print(f"largest force error, both fields: {force_error:.1e} eV/A")
print("-- onset, 40 layers")
print(f"drop equals zero-field gap at E0 = {E_equal:.5f} V/A")
print(f"gap still open there: {equal['gap']:.4f} eV")
print(f"gap extrapolates to zero at E0 = {E_on:.5f} V/A")
print(f"onset from charge extrapolation: {E_charge:.5f} V/A")
print(f"drop at onset: {drop_on:.4f} eV = {drop_on/gap0:.3f} slab gaps")
print("E0/onset, drop (eV), gap (eV), moved charge (1e-3 e)")
for s, r in zip(factors, scan):
    print(f"{s:.2f} {r['drop']:.4f} {r['gap']:.4f} {1e3*r['moved']:.4f}")
print(f"mid-field rate before, after: {rate_before:.4f}, {rate_after:.4f}")
print(f"drop rate before, after: {drop_before:.2f}, {drop_after:.2f} A")
print(f"charge rate: {charge_rate:.4f} e per V/A")
print(f"A/C: {AREA / C:.4f} e per V/A; with mid field {gauss_rate:.4f}")
print(f"80 layers: onset {E80:.5f} V/A, drop {drop80:.4f} eV")
print("-- linear potential: layers, thickness (A), drop, Airy (eV)")
for count, span, drop, predicted in ramp:
    print(f"{count} {span:.1f} {drop:.4f} {predicted:.4f}")
print(f"power of excess with thickness: {power:.4f}")
print("every check passed")
```

Printed output:

```
C = e/eps0: 180.951 V A; area 40.0 A^2
spacings 2.2, 2.8 A; hoppings 2.2000, 0.9885 eV
hopping decay 0.75 A; sheet width 0.6 A; kT 0.001 eV
40 layers: thickness 97.2 A, cell 137.2 A
bulk gap 2.4230 eV; slab gap at zero field 2.4599 eV
-- working vacuum field 0.03 V/A
dipole, corrected, L=137.2 A: 0.42437 e A
dipole, corrected, L=217.2 A: 0.42437 e A
dipole, uncorrected, L=137.2 A: 0.79641 e A
dipole, uncorrected, L=217.2 A: 0.60187 e A
vacuum field, corrected: 0.03000 V/A
vacuum field, uncorrected: 0.05626 V/A
potential step C m/A: 1.9198 V
step by direct integration: 1.9198 V
sawtooth slope: 0.01601 eV/A
largest potential mismatch: 1.9e-06 V
periodic Hartree energy: 0.00164 eV
dipole self term: 0.00297 eV
field term -E0 m: -0.01273 eV
open-boundary Hartree energy: 0.00460 eV
internal drop 1.0155 eV; gap 1.9117 eV
-- force on the atom at the lowest z
site charge: -0.006321 e
bond-force change: -0.000260 eV/A
periodic Hartree force: 0.000001 eV/A
sawtooth force: -0.000101 eV/A
total change: -0.000360 eV/A
largest force error, both fields: 1.8e-06 eV/A
-- onset, 40 layers
drop equals zero-field gap at E0 = 0.07286 V/A
gap still open there: 0.7933 eV
gap extrapolates to zero at E0 = 0.10135 V/A
onset from charge extrapolation: 0.10078 V/A
drop at onset: 3.4110 eV = 1.387 slab gaps
E0/onset, drop (eV), gap (eV), moved charge (1e-3 e)
0.80 2.7352 0.5668 0.0000
0.90 3.0737 0.2846 0.0000
1.05 3.4087 0.0146 1.3345
1.10 3.4234 0.0133 2.5327
1.20 3.4507 0.0120 4.9347
mid-field rate before, after: 0.3383, -0.0243
drop rate before, after: 33.40, 2.69 A
charge rate: 0.2370 e per V/A
A/C: 0.2211 e per V/A; with mid field 0.2369
80 layers: onset 0.04487 V/A, drop 3.0583 eV
-- linear potential: layers, thickness (A), drop, Airy (eV)
40 97.2 3.3919 3.8314
160 397.2 2.8198 2.9102
640 1597.2 2.5844 2.6047
2560 6397.2 2.4884 2.4932
power of excess with thickness: -0.6504
every check passed
```
